# Does a conductance peak over frequency prove that interface traps exist?: test program

```python
"""
Result under test: a trap-free capacitance C in series with R has a Debye
peak in G/omega, height C/2 at omega*R*C = 1, while G itself has no peak.
A MOS capacitor with a single-level interface trap can show the same G/omega
at every frequency. Other data (Re Z, accumulation, bias) separate them.
Symbols: Y = G + j*omega*Cm measured admittance; c_ox oxide, c_d silicon,
c_it trap capacitance; tau trap time; psi surface potential (p-type silicon,
positive in depletion); h hole occupancy of the trap. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq

q, kB, eps0 = const.e, const.k, const.epsilon_0
temperature = 300.0
vt = kB * temperature / q
area = 1e-6                  # m^2
t_ox = 5e-9                  # m
doping = 1e22                # m^-3
psi0 = 0.20                  # V
R = 1000.0                   # ohm
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
debye = np.sqrt(eps_si * vt / (q * doping))


def silicon_cap(psi):
    """Majority-carrier capacitance of the silicon surface layer."""
    u = psi / vt
    slope = abs(1 - np.exp(-u)) / np.sqrt(2 * (np.exp(-u) + u - 1))
    return area * eps_si / debye * slope


def in_series(a, b):
    return a * b / (a + b)


def find_peak(loss, w_guess):
    """Numerical maximum of loss(omega) near a guess."""
    scale = loss(w_guess)
    res = minimize_scalar(lambda s: -loss(w_guess * np.exp(s)) / scale,
                          bounds=(-3.0, 3.3), method="bounded",
                          options={"xatol": 1e-9})
    w = w_guess * np.exp(res.x)
    return w, loss(w)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Silicon capacitance against direct integration of Poisson's equation
def surface_field(u_end):
    start = 1e-5 * np.sign(u_end)

    def reached(x, y):
        return y[0] - u_end
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60),
                    [start, start], method="DOP853", events=reached,
                    rtol=1e-10, atol=1e-13)
    return sol.y_events[0][0][1]


psi_acc = -0.15
for psi in (psi0, psi_acc):
    u, du = psi / vt, 0.01
    numeric = (surface_field(u + du) - surface_field(u - du)) / (2 * du)
    assert close(numeric * area * eps_si / debye, silicon_cap(psi), 1e-4)

# Trap-free device: oxide, silicon and resistor in series
c_ox = area * eps_ox / t_ox
c_d = silicon_cap(psi0)
C = in_series(c_ox, c_d)


def y_resistor(w, c_si=c_d):
    return 1 / (R + 1 / (1j * w * c_ox) + 1 / (1j * w * c_si))


w_rc = 1 / (R * C)
grid = w_rc * np.logspace(-3, 3, 601)
x = grid * R * C
Ya = y_resistor(grid)
assert np.allclose(Ya.real / grid, C * x / (1 + x**2), rtol=1e-9)
assert np.allclose(Ya.imag / grid, C / (1 + x**2), rtol=1e-8)
assert np.all(np.diff(Ya.real) > 0) and close(Ya.real[-1], 1 / R, 1e-5)
w_a, peak_a = find_peak(lambda w: y_resistor(w).real / w, 1.7 * w_rc)
assert close(w_a, w_rc, 1e-5) and close(peak_a, C / 2, 1e-8)

# Trap response: time integration of the nonlinear rate equation
def trap_response(h0, w, amp=1e-3):
    """Time unit 1/(c*p_s); returns complex dh per unit q*dpsi/kT."""
    emission = (1 - h0) / h0
    period = 2 * np.pi / w
    t = period * (12 + np.arange(200) / 200)
    sol = solve_ivp(lambda s, h: np.exp(-amp * np.cos(w * s)) * (1 - h)
                    - emission * h, (0, 13 * period), [h0], t_eval=t,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    return 2 * np.mean(sol.y[0] * np.exp(-1j * w * t)) / amp


for h0 in (0.5, 0.126):
    for w in (0.7, 3.0):
        law = -h0 * (1 - h0) / (1 + 1j * w * h0)
        assert abs(trap_response(h0, w) - law) < 1e-4 * abs(law)


# One-pole form of oxide + silicon + trap, on arbitrary values
def one_pole(cox, cd, cit, tau):
    total = cox + cd + cit
    c_inf = cox * cd / (cox + cd)
    step = cox**2 * cit / ((cox + cd) * total)
    return c_inf, step, tau * (cox + cd) / total


def y_trap(w, cox, cd, cit, tau):
    surface = 1j * w * cd + 1j * w * cit / (1 + 1j * w * tau)
    return 1 / (1 / (1j * w * cox) + 1 / surface)


wt = np.logspace(-3, 3, 61)
stray, step, tau_m = one_pole(3.0, 1.0, 2.0, 0.7)
network = 1j * wt * stray + 1 / (tau_m / step + 1 / (1j * wt * step))
assert np.allclose(y_trap(wt, 3.0, 1.0, 2.0, 0.7), network, rtol=1e-10)

# Trapped twin with the same raw G/omega as the resistor device
c_it = c_d * (c_ox + c_d) / (c_ox - c_d)
tau = R * C * c_ox / (c_ox - c_d)
Yb = y_trap(grid, c_ox, c_d, c_it, tau)
assert np.allclose(Yb.real / grid, Ya.real / grid, rtol=1e-7)
assert np.allclose((Yb - Ya).imag / grid, C, rtol=1e-8)
assert np.allclose(Yb, Ya + 1j * grid * C, rtol=1e-8)
re_z = tau * c_it / ((c_d + c_it)**2 + (grid * tau * c_d)**2)
mid = (grid > 0.03 * w_rc) & (grid < 30 * w_rc)
assert np.allclose((1 / Yb).real[mid], re_z[mid], rtol=1e-7)
assert np.allclose((1 / Ya).real[mid], R, rtol=1e-8)


# Usual oxide correction applied to measured data
def corrected_loss(w, y):
    g, cm = y.real, y.imag / w
    return w * g * c_ox**2 / (g**2 + w**2 * (c_ox - cm)**2)


w_fa, peak_fa = find_peak(lambda w: corrected_loss(w, y_resistor(w)), w_rc)
assert close(w_fa, 1 / (R * c_d), 1e-5) and close(peak_fa, c_d / 2, 1e-8)
w_fb, peak_fb = find_peak(
    lambda w: corrected_loss(w, y_trap(w, c_ox, c_d, c_it, tau)), w_rc)
assert close(w_fb, 1 / tau, 1e-5) and close(peak_fb, c_it / 2, 1e-8)


# Continuum of traps: closed form against quadrature over trap energy
def continuum(z):
    return np.log1p(z**2) / (2 * z)


def continuum_quad(z):
    def integrand(e):
        h = 1 / (1 + np.exp(e))
        return h * (1 - h) * z * h / (1 + (z * h)**2)
    return quad(integrand, -40, 40, points=[0.0], limit=200)[0]


for z in (0.3, 2.0, 15.0):
    assert close(continuum_quad(z), continuum(z), 1e-7)
z_pk, h_pk = find_peak(continuum, 1.0)


def width_decades(shape, z_top):
    half = shape(z_top) / 2
    lo = brentq(lambda z: shape(z) - half, 1e-4, z_top)
    hi = brentq(lambda z: shape(z) - half, z_top, 1e4)
    return np.log10(hi / lo)


width_debye = width_decades(lambda z: z / (1 + z**2), 1.0)
width_cont = width_decades(continuum, z_pk)
ratio_exact = (2 + np.sqrt(3)) / (2 - np.sqrt(3))
assert close(width_debye, np.log10(ratio_exact), 1e-9)
assert width_cont > 1.2 * width_debye
false_dit = peak_fa / (h_pk * q * area)      # m^-2 eV^-1


# Change of bias: trap level sits at the Fermi energy when psi = psi0
def trap_at(psi):
    shift = (psi - psi0) / vt
    h = 1 / (1 + np.exp(shift))
    capture = np.exp(-shift) / (2 * tau)
    return 4 * h * (1 - h) * c_it, h / capture


psi1 = 0.25
f_ratio_rc = silicon_cap(psi0) / silicon_cap(psi1)
f_ratio_cont = np.exp(-(psi1 - psi0) / vt)
cit1, tau1 = trap_at(psi1)
assert f_ratio_cont < 0.3 and 1 < f_ratio_rc < 1.3
assert cit1 / c_it < 0.6
c_acc = silicon_cap(psi_acc)
C_acc = in_series(c_ox, c_acc)
w_acc, peak_acc = find_peak(lambda w: y_resistor(w, c_acc).real / w,
                            1 / (R * C_acc))
cit_acc, tau_acc = trap_at(psi_acc)
trap_peak_acc = one_pole(c_ox, c_acc, cit_acc, tau_acc)[1] / 2
assert peak_acc > 5 * peak_a and w_acc < w_a / 5
assert trap_peak_acc < 1e-4 * peak_a

# Device with traps and resistor: read R in accumulation, then remove it
w_read = 2 * np.pi * 1e6
z_acc = R + 1 / y_trap(w_read, c_ox, c_acc, cit_acc, tau_acc)
R_read = z_acc.real


def y_both(w):
    return 1 / (R + 1 / y_trap(w, c_ox, c_d, c_it, tau))


w_raw, peak_raw = find_peak(lambda w: corrected_loss(w, y_both(w)), w_rc)
w_cl, peak_cl = find_peak(
    lambda w: corrected_loss(w, 1 / (1 / y_both(w) - R_read)), w_rc)
assert close(R_read, R, 1e-4) and close(peak_cl, c_it / 2, 1e-3)
assert close(w_cl, 1 / tau, 1e-3) and not close(peak_raw, c_it / 2, 0.1)

# Sizes of neglected effects, with rough typical material values
mobility, n_i, n_v, v_th = 0.04, 1e16, 3e25, 1e5
p_s = doping * np.exp(-psi0 / vt)
n_s = n_i**2 / doping * np.exp(psi0 / vt)
rho = 1 / (q * doping * mobility)
r_spread = rho / (4 * np.sqrt(area / np.pi))
u0 = psi0 / vt
field_si = vt / debye * np.sqrt(2 * (u0 + np.exp(-u0) - 1))
field_ox = eps_si * field_si / eps_ox
kappa = np.sqrt(2 * 0.4 * const.m_e * 3.1 * q) / const.hbar
g_tun = area * q**2 / const.h * kappa / (2 * np.pi * t_ox)
g_tun *= np.exp(-2 * kappa * t_ox)
signal = silicon_cap(psi0 - 0.01) / c_d - 1
resid = h_pk * q * 1e14 * area
c_quant = in_series(C_acc, area * eps_si / 1e-9)
p_acc = doping * np.exp(-psi_acc / vt)
density = 4 * vt * c_it / (q * area)
sigma = 1 / (2 * tau * p_s * v_th)
assert r_spread < 0.05 * R and n_s < 1e-3 * p_s and resid < 0.05 * peak_fa
assert g_tun / (2 * np.pi * 1e3) < 1e-6 * peak_a and field_ox < 1e8


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


pF, kHz = 1e12, 1 / (2 * np.pi * 1e3)
show("Temperature", temperature, "K")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Gate area", area * 1e4, "cm2")
show("Acceptor density", doping * 1e-6, "cm-3")
show("Surface potential", psi0, "V")
show("Series resistance R", R, "ohm")
show("Oxide capacitance", c_ox * pF, "pF")
show("Silicon depletion capacitance", c_d * pF, "pF")
show("Series capacitance C", C * pF, "pF")
show("RC time", R * C * 1e6, "us")
show("Resistor device: raw G/omega peak height", peak_a * pF, "pF")
show("Resistor device: raw peak frequency", w_a * kHz, "kHz")
show("Resistor device: high-frequency limit of G", 1e3 / R, "mS")
show("Resistor, oxide removed: peak height", peak_fa * pF, "pF")
show("Resistor, oxide removed: frequency", w_fa * kHz, "kHz")
show("False trap density", false_dit * 1e-4, "cm-2 eV-1", 3)
show("Twin: trap capacitance", c_it * pF, "pF")
show("Twin: trap time", tau * 1e6, "us")
show("Twin: trap density", density * 1e-4, "cm-2", 3)
show("Twin: hole cross-section", sigma * 1e4, "cm2", 2)
show("Twin, oxide removed: peak height", peak_fb * pF, "pF")
show("Twin, oxide removed: frequency", w_fb * kHz, "kHz")
print("f kHz | G/omega R,trap pF | Cm R,trap pF | ReZ R,trap ohm")
for factor in (0.25, 1.0, 4.0):
    w = factor * w_rc
    a, b = y_resistor(w), y_trap(w, c_ox, c_d, c_it, tau)
    print(f"{w*kHz:.1f} | {a.real/w*pF:.1f}, {b.real/w*pF:.1f} | "
          f"{a.imag/w*pF:.1f}, {b.imag/w*pF:.1f} | "
          f"{(1/a).real:.1f}, {(1/b).real:.1f}")
show("Continuum: omega/(c p_s) at peak", z_pk)
show("Continuum: peak height / (q^2 D)", h_pk)
show("Debye full width at half height", width_debye, "decades")
show("Continuum full width at half height", width_cont, "decades")
show("Second surface potential", psi1, "V")
show("Frequency ratio, resistor (oxide removed)", f_ratio_rc)
show("Frequency ratio, trap continuum", f_ratio_cont, "", 3)
show("Frequency ratio, single level", tau / tau1, "", 3)
show("Height ratio, single level", cit1 / c_it, "", 3)
show("Accumulation surface potential", psi_acc, "V")
show("Accumulation: resistor peak height", peak_acc * pF, "pF")
show("Accumulation: resistor peak frequency", w_acc * kHz, "kHz")
show("Accumulation: twin peak height", trap_peak_acc * pF, "pF", 2)
show("Traps and R: R read in accumulation", R_read, "ohm", 5)
show("Traps and R: peak with R left in", peak_raw * pF, "pF")
show("Traps and R: peak with R removed", peak_cl * pF, "pF")
show("Neglected: spreading resistance, very thick wafer", r_spread, "ohm", 2)
show("Neglected: dielectric relaxation", rho * eps_si * 1e12, "ps", 2)
show("Neglected: surface electron/hole ratio", n_s / p_s, "", 2)
show("Oxide field", field_ox * 1e-8, "MV/cm", 2)
show("Neglected: tunnel G/omega at 1 kHz",
     g_tun / (2 * np.pi * 1e3) * pF, "pF", 1)
show("Neglected: silicon C change for 10 mV", 100 * signal, "%", 2)
show("Neglected: 0.5 pF resistor stray / C", 0.5e-12 / C, "", 2)
show("Neglected: peak of 1e10 cm-2 eV-1 traps", resid * pF, "pF", 2)
show("Accumulation: surface holes / Nv", p_acc / n_v, "", 2)
show("Accumulation: C loss for an assumed 1 nm setback",
     100 * (1 - c_quant / C_acc), "%", 2)
print("tests ok")
```

Running it gives:

```
Temperature: 300 K
Oxide thickness: 5 nm
Gate area: 0.01 cm2
Acceptor density: 1e+16 cm-3
Surface potential: 0.2 V
Series resistance R: 1000 ohm
Oxide capacitance: 6906 pF
Silicon depletion capacitance: 690 pF
Series capacitance C: 627.3 pF
RC time: 0.6273 us
Resistor device: raw G/omega peak height: 313.7 pF
Resistor device: raw peak frequency: 253.7 kHz
Resistor device: high-frequency limit of G: 1 mS
Resistor, oxide removed: peak height: 345 pF
Resistor, oxide removed: frequency: 230.7 kHz
False trap density: 5.35e+11 cm-2 eV-1
Twin: trap capacitance: 843.2 pF
Twin: trap time: 0.6969 us
Twin: trap density: 5.44e+10 cm-2
Twin: hole cross-section: 1.6e-14 cm2
Twin, oxide removed: peak height: 421.6 pF
Twin, oxide removed: frequency: 228.4 kHz
f kHz | G/omega R,trap pF | Cm R,trap pF | ReZ R,trap ohm
63.4 | 147.6, 147.6 | 590.4, 1217.7 | 1000.0, 246.2
253.7 | 313.7, 313.7 | 313.7, 941.0 | 1000.0, 200.0
1014.8 | 147.6, 147.6 | 36.9, 664.2 | 1000.0, 50.0
Continuum: omega/(c p_s) at peak: 1.98
Continuum: peak height / (q^2 D): 0.4024
Debye full width at half height: 1.144 decades
Continuum full width at half height: 1.457 decades
Second surface potential: 0.25 V
Frequency ratio, resistor (oxide removed): 1.134
Frequency ratio, trap continuum: 0.145
Frequency ratio, single level: 0.572
Height ratio, single level: 0.441
Accumulation surface potential: -0.15 V
Accumulation: resistor peak height: 2853 pF
Accumulation: resistor peak frequency: 27.89 kHz
Accumulation: twin peak height: 6.7e-05 pF
Traps and R: R read in accumulation: 1000 ohm
Traps and R: peak with R left in: 742.7 pF
Traps and R: peak with R removed: 421.6 pF
Neglected: spreading resistance, very thick wafer: 6.9 ohm
Neglected: dielectric relaxation: 1.6 ps
Neglected: surface electron/hole ratio: 5.2e-06
Oxide field: 0.07 MV/cm
Neglected: tunnel G/omega at 1 kHz: 2e-10 pF
Neglected: silicon C change for 10 mV: 3 %
Neglected: 0.5 pF resistor stray / C: 0.0008
Neglected: peak of 1e10 cm-2 eV-1 traps: 6.4 pF
Accumulation: surface holes / Nv: 0.11
Accumulation: C loss for an assumed 1 nm setback: 5.2 %
tests ok
```
